# Bulk modulus of a Lennard-Jones fcc crystal from lattice sums: a numerical check

```python
"""Static bulk modulus of the fcc Lennard-Jones crystal.

Result under test:  B = 4 * A6**(5/2) / A12**(3/2)  in units epsilon/sigma^3.
An      : sum over all other fcc sites of (distance / nearest distance)**(-n)
epsilon : depth of the pair energy 4*epsilon*((sigma/r)**12 - (sigma/r)**6)
sigma   : distance at which the pair energy vanishes
w       : volume per particle divided by sigma^3;  r = (sqrt(2)*w)**(1/3)
Reduced units (epsilon = sigma = mass = 1) are used until the conversion.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, gammaincc


def fcc_sites(radius):
    """Fcc sites except the origin, nearest distance 1, inside a sphere."""
    m = int(np.sqrt(2) * radius) + 1
    axis = np.arange(-m, m + 1)
    p = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
    sq = (p**2).sum(axis=1)
    keep = (p.sum(axis=1) % 2 == 0) & (sq > 0) & (sq <= 2 * radius**2)
    return p[keep] / np.sqrt(2)


R_BIG = 30.0
far_sites = fcc_sites(R_BIG)
near_sites = fcc_sites(4.0)
far_dist = np.linalg.norm(far_sites, axis=1)


def direct_sum(n):
    tail = 4 * np.pi * np.sqrt(2) * R_BIG**(3 - n) / (n - 3)
    return np.sum(far_dist**(-float(n))) + tail


def resummed(n, eta=4.0):
    """Same sum, with its slowly converging part moved to reciprocal space."""
    d = np.linalg.norm(near_sites, axis=1)
    real = np.sum(gammaincc(n / 2, eta * d**2) * d**(-float(n)))
    axis = np.arange(-6, 7)
    h = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    same_parity = np.all(h % 2 == h[:, :1] % 2, axis=1)
    hsq = (h**2).sum(axis=1)
    shells, counts = np.unique(
        hsq[same_parity & (hsq > 0) & (hsq <= 36)], return_counts=True)
    recip = eta**((n - 3) / 2) / ((n - 3) / 2)
    for s, c in zip(shells, counts):
        g2 = 2 * np.pi**2 * s
        recip += c * quad(lambda t: t**((n - 5) / 2) * np.exp(-g2 / (4 * t)),
                          0, eta, epsabs=1e-12)[0]
    rest = np.pi**1.5 * np.sqrt(2) * recip - eta**(n / 2) / (n / 2)
    return real + rest / gamma(n / 2)


A6, A12 = direct_sum(6), direct_sum(12)
A6_check, A12_check = resummed(6), resummed(12)
assert abs(A6 - A6_check) < 2e-6
assert abs(A12 - A12_check) < 1e-8


def modulus_formula(a6, a12):
    return 4 * a6**2.5 / a12**1.5


def u_static(w):
    return A12 / (2 * w**4) - A6 / w**2


def p_static(w):
    return 2 * A12 / w**5 - 2 * A6 / w**3


def b_static(w):
    return 10 * A12 / w**5 - 6 * A6 / w**3


w0 = np.sqrt(A12 / A6)
r0 = (2 * A12 / A6)**(1 / 6)
u0 = -A6**2 / (2 * A12)
B0 = modulus_formula(A6, A12)


# Explicit pair sum, truncated at 30 spacings without any tail correction.
def u_explicit(w):
    r = (np.sqrt(2) * w)**(1 / 3) * far_dist
    return 0.5 * np.sum(4 * (r**-12 - r**-6))


fit = minimize_scalar(u_explicit, bounds=(0.8, 1.1), method="bounded",
                      options={"xatol": 1e-8})
r_explicit = (np.sqrt(2) * fit.x)**(1 / 3)
assert abs(r_explicit - r0) < 1e-4
assert abs(fit.fun - u0) < 1e-3
step = 0.005
em2, em1, e00, ep1, ep2 = [u_explicit(w0 + j * step) for j in range(-2, 3)]
second = (ep1 - 2 * e00 + em1) / step**2
third = (ep2 - 2 * ep1 + 2 * em1 - em2) / (2 * step**3)
B_explicit = w0 * second
Bprime_explicit = -1 - w0 * third / second
assert abs(B_explicit / B0 - 1) < 1e-3   # finite step and truncated sum
assert abs(Bprime_explicit - 8) < 0.03   # finite step


# Lattice vibrations from the second derivatives of the pair energy.
def dynamical(q, sites, r_nn):
    """q multiplies site vectors measured in nearest distances."""
    d = np.linalg.norm(sites, axis=1)
    r = r_nn * d
    unit = sites / d[:, None]
    first_over_r = 4 * (-12 * r**-14 + 6 * r**-8)
    curvature = 4 * (156 * r**-14 - 42 * r**-8)
    tensor = ((curvature - first_over_r)[:, None, None]
              * unit[:, :, None] * unit[:, None, :]
              + first_over_r[:, None, None] * np.eye(3))
    weight = 2 * np.sin(0.5 * q @ sites.T)**2
    return (weight @ tensor.reshape(-1, 9)).reshape(-1, 3, 3)


q_small = 1e-3
D = dynamical(np.array([[q_small, 0, 0]]), far_sites, r0)[0]
C11 = D[0, 0] / ((q_small / r0)**2 * w0)
C44 = D[1, 1] / ((q_small / r0)**2 * w0)
B_sound = (C11 + 2 * C44) / 3
assert abs(B_sound / B0 - 1) < 1e-3

# Worked example: round illustrative values, not those of one real molecule.
# C6 = 4*epsilon*sigma^6 is 411 atomic units here. Methane has a similar
# polarizability but C6 near 117; with its three-body coefficient in this
# lattice the three-body energy is about 4 meV and lowers B by about 5 %.
eps_meV, sigma_nm, mass_u, T_K, alpha_nm3 = 15.0, 0.40, 30.0, 40.0, 0.0025
eps = eps_meV * 1e-3 * const.e
sigma = sigma_nm * 1e-9
unit_GPa = eps / sigma**3 / 1e9
hbar_red = const.hbar / (sigma * np.sqrt(mass_u * const.atomic_mass * eps))
kT_red = const.k * T_K / eps

w_squeezed = 0.99 * w0
P_linear = 0.01 * B0
P_full = p_static(w_squeezed)
P_numeric = -(u_explicit(w_squeezed + 1e-4)
              - u_explicit(w_squeezed - 1e-4)) / 2e-4
assert abs(P_numeric / P_full - 1) < 3e-3   # truncated sum shifts pressure

# Quasi-harmonic free energy: static energy plus vibrations at each volume.
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T


def q_mesh(n):
    f = (np.arange(n) + 0.5) / n - 0.5
    return np.array(np.meshgrid(f, f, f)).reshape(3, -1).T @ reciprocal


def vibration(w, kT, mesh):
    r_nn = (np.sqrt(2) * w)**(1 / 3)
    squares = np.linalg.eigvalsh(dynamical(mesh, near_sites, r_nn))
    assert squares.min() > 0
    energy = hbar_red * np.sqrt(squares)
    free = energy / 2
    if kT > 0:
        free = free + kT * np.log(-np.expm1(-energy / kT))
    return free.sum() / len(mesh)


mesh6, mesh4 = q_mesh(6), q_mesh(4)
E_zero = vibration(w0, 0, mesh6)
assert abs(vibration(w0, 0, mesh4) / E_zero - 1) < 0.01


def quasi_harmonic(kT):
    def free(w):
        return u_static(w) + vibration(w, kT, mesh6)
    best = minimize_scalar(free, bounds=(w0, 1.12 * w0), method="bounded",
                           options={"xatol": 1e-7}).x
    assert 1.001 * w0 < best < 1.11 * w0
    h = 0.005
    return best, best * (free(best + h) - 2 * free(best) + free(best - h)) / h**2


w_cold, B_cold = quasi_harmonic(0)
w_warm, B_warm = quasi_harmonic(kT_red)
assert w0 < w_cold < w_warm and B0 > B_cold > B_warm


# Three-body dispersion: angular form for a triangle (origin, a, b).
def triangle(a, b):
    c = b - a
    la, lb, lc = [np.linalg.norm(x, axis=-1) for x in (a, b, c)]
    cosines = ((a * b).sum(-1) * -(a * c).sum(-1) * (b * c).sum(-1)
               / (la * lb * lc)**2)
    return (1 + 3 * cosines) / (la * lb * lc)**3


def oscillator_energy(points, alpha):
    """Zero-point energy change of dipole-coupled unit oscillators."""
    n = len(points)
    K = np.eye(3 * n)
    for i in range(n):
        for j in range(n):
            if i != j:
                x = points[i] - points[j]
                d = np.linalg.norm(x)
                K[3*i:3*i+3, 3*j:3*j+3] = alpha * (
                    np.eye(3) - 3 * np.outer(x, x) / d**2) / d**3
    return 0.5 * np.sum(np.sqrt(np.linalg.eigvalsh(K)) - 1)


pts = np.array([[0, 0, 0], [1, 0, 0], [0.3, 1.1, 0]], dtype=float)
a_test = 1e-3
pairs = [oscillator_energy(pts[[i, j]], a_test)
         for i, j in ((0, 1), (0, 2), (1, 2))]
C6_test = -pairs[0]                      # this pair is at unit distance
three_test = oscillator_energy(pts, a_test) - sum(pairs)
assert abs(three_test / (0.75 * a_test * C6_test
                         * triangle(pts[1], pts[2])) - 1) < 0.02


def triple_sum(sites):
    total = 0.0
    for i in range(len(sites)):
        others = np.delete(sites, i, axis=0)
        total += triangle(sites[i][None, :], others).sum()
    return total / 6


S3 = triple_sum(near_sites)
assert abs(triple_sum(fcc_sites(3.0)) / S3 - 1) < 0.03
strength = 0.75 * (alpha_nm3 / sigma_nm**3) * 4   # C6 = 4 in reduced units
k3 = strength * S3 / 2**1.5                       # energy is k3 / w^3; S3, cut at 4 spacings, is 1 % low
w_three = brentq(lambda w: p_static(w) + 3 * k3 / w**4, w0, 1.2 * w0)
B_three = b_static(w_three) + 12 * k3 / w_three**4

# Hand-sized partial sums.
shell_sq, shell_n = np.unique(np.rint(2 * far_dist**2).astype(int),
                              return_counts=True)
ratio_sq = shell_sq[:3] / 2
A6_three = np.sum(shell_n[:3] / ratio_sq**3)
A12_three = np.sum(shell_n[:3] / ratio_sq**6)
B_near = modulus_formula(shell_n[0], shell_n[0])
assert B_near < modulus_formula(A6_three, A12_three) < B0

for k in range(3):
    print(f"shell {k+1}: sites {shell_n[k]}, (R/r)^2 = {ratio_sq[k]:.0f}")
print(f"A6, three shells: {A6_three:.5f}")
print(f"A12, three shells: {A12_three:.5f}")
print(f"A6, full: {A6:.5f}; resummed: {A6_check:.5f}")
print(f"A12, full: {A12:.5f}; resummed: {A12_check:.5f}")
print(f"r0: {r0:.4f} sigma; explicit minimum: {r_explicit:.4f} sigma")
print(f"v0: {w0:.4f} sigma^3")
print(f"u0: {u0:.4f} epsilon per particle")
print(f"B, nearest shell only: {B_near:.2f} epsilon/sigma^3")
print(f"B, three shells: {modulus_formula(A6_three, A12_three):.2f}"
      " epsilon/sigma^3")
print(f"B, full formula: {B0:.2f} epsilon/sigma^3")
print(f"B, finite differences: {B_explicit:.2f} epsilon/sigma^3")
print(f"C11: {C11:.2f}, C44: {C44:.2f} epsilon/sigma^3")
print(f"B, from sound waves: {B_sound:.2f} epsilon/sigma^3")
print(f"dB/dP, finite differences: {Bprime_explicit:.2f}")
print(f"input epsilon: {eps_meV:.1f} meV")
print(f"input sigma: {sigma_nm:.2f} nm")
print(f"input mass: {mass_u:.0f} u")
print(f"input polarizability volume: {alpha_nm3:.4f} nm^3")
print(f"epsilon/sigma^3: {unit_GPa:.5f} GPa")
print(f"nearest distance: {r0*sigma_nm:.4f} nm")
print(f"cohesive energy: {-u0*eps_meV:.1f} meV per particle")
print(f"static B: {B0*unit_GPa:.3f} GPa")
print(f"P at 1 % volume reduction, linear: {P_linear*unit_GPa:.4f} GPa")
print(f"P at 1 % volume reduction, full: {P_full*unit_GPa:.4f} GPa")
print(f"zero-point energy at v0: {E_zero*eps_meV:.2f} meV per particle")
for name, w, b in (("0 K", w_cold, B_cold), (f"{T_K:.0f} K", w_warm, B_warm)):
    print(f"{name}: volume change {100*(w/w0-1):.1f} %")
    print(f"{name}: B with vibrations {b*unit_GPa:.2f} GPa"
          f" ({100*(b/B0-1):.0f} %)")
    print(f"{name}: static B at that volume {b_static(w)*unit_GPa:.2f} GPa")
print(f"three-body energy at v0: {k3/w0**3*eps_meV:.1f} meV per particle")
print(f"three-body volume change: {100*(w_three/w0-1):.1f} %")
print(f"B with three-body term: {B_three*unit_GPa:.2f} GPa"
      f" ({100*(B_three/B0-1):.0f} %)")
print(f"thermal energy kT at 300 K: {const.k*300/const.e*1e3:.1f} meV")
print("all tests passed")
```

It prints:

```
shell 1: sites 12, (R/r)^2 = 1
shell 2: sites 6, (R/r)^2 = 2
shell 3: sites 24, (R/r)^2 = 3
A6, three shells: 13.63889
A12, three shells: 12.12667
A6, full: 14.45392; resummed: 14.45392
A12, full: 12.13188; resummed: 12.13188
r0: 1.0902 sigma; explicit minimum: 1.0902 sigma
v0: 0.9162 sigma^3
u0: -8.6102 epsilon per particle
B, nearest shell only: 48.00 epsilon/sigma^3
B, three shells: 65.07 epsilon/sigma^3
B, full formula: 75.19 epsilon/sigma^3
B, finite differences: 75.20 epsilon/sigma^3
C11: 105.18, C44: 60.19 epsilon/sigma^3
B, from sound waves: 75.19 epsilon/sigma^3
dB/dP, finite differences: 8.00
input epsilon: 15.0 meV
input sigma: 0.40 nm
input mass: 30 u
input polarizability volume: 0.0025 nm^3
epsilon/sigma^3: 0.03755 GPa
nearest distance: 0.4361 nm
cohesive energy: 129.2 meV per particle
static B: 2.823 GPa
P at 1 % volume reduction, linear: 0.0282 GPa
P at 1 % volume reduction, full: 0.0295 GPa
zero-point energy at v0: 10.09 meV per particle
0 K: volume change 3.0 %
0 K: B with vibrations 2.45 GPa (-13 %)
0 K: static B at that volume 2.21 GPa
40 K: volume change 4.5 %
40 K: B with vibrations 2.09 GPa (-26 %)
40 K: static B at that volume 1.96 GPa
three-body energy at v0: 15.3 meV per particle
three-body volume change: 4.6 %
B with three-body term: 2.36 GPa (-16 %)
thermal energy kT at 300 K: 25.9 meV
all tests passed
```
